# How GaN's phonon gap restricts acoustic–acoustic to optical scattering

**Question.** In wurtzite GaN an energy gap separates the low-frequency phonons from the high-frequency optical ones. Why does this gap restrict three-phonon scattering, and does it forbid two acoustic phonons from combining into one optical phonon?

**Answer.**

### The mechanism: an energy budget

To leading order in the cubic anharmonicity of the lattice, two phonons can merge into a third only if energy and crystal momentum are both conserved:

$$
E_1+E_2=E_3,\qquad \mathbf q_1+\mathbf q_2=\mathbf q_3+\mathbf g .
$$

Here $E=\hbar\omega$ and $\mathbf g$ is a reciprocal lattice vector, possibly zero. A gap matters because the two incoming phonons must together pay for the whole energy of the product.

The word "acoustic" needs care. Wurtzite GaN has four atoms per cell and hence twelve branches. Six lie below the gap: three acoustic branches and three low-lying optical ones. Call this group L, with highest energy $E_a$. The six optical branches above the gap form group U, which runs from $E_o$ to $E_t$. The gap is

$$
G=E_o-E_a .
$$

Two acoustic phonons that form a low-lying optical phonon stay inside L, so the gap does not prevent that process. The process it does restrict is L + L → U.

Its product has $E_3\ge E_o$, and its second phonon has $E_2\le E_a$. Therefore

$$
E_1=E_3-E_2\ \ge\ E_o-E_a=G .
$$

Exchanging labels 1 and 2 gives $E_2\ge G$ as well. A lower phonon with energy below $G$ cannot take part, whatever its wavevector. Temperature changes how many partners are present, but it cannot make up the missing energy.

Complete closure is a stronger condition. The largest energy a lower pair can have is $2E_a$, so no L + L → U process exists if

$$
E_o>2E_a\quad\Longleftrightarrow\quad G>E_a .
$$

A gap alone gives a threshold. A gap wider than the entire lower group gives a prohibition.

### Why GaN has a gap

Consider a harmonic model with ideal wurtzite geometry. Central springs $A$ join Ga to its four N neighbours, and central springs $k$ join each atom to its twelve nearest atoms of the same kind. A spring of stiffness $\kappa$ along the unit vector $\mathbf n$ has the force matrix $\kappa\,\mathbf n\mathbf n^T$.

If one atom moves while its unlike neighbours are held, the four tetrahedral bonds give

$$
\sum_{4}A\,\mathbf n\mathbf n^T=K_0\mathbf 1,\qquad K_0=\frac{4A}{3}.
$$

The sum is isotropic by tetrahedral symmetry, and its trace is $4A$, which fixes the factor $4/3$.

For the like-atom springs, the inequality $(x-y)^2\le 2x^2+2y^2$ bounds the energy of each spring:

$$
\tfrac12k\,[\mathbf n\cdot(\mathbf u_i-\mathbf u_j)]^2
\le k(\mathbf n\cdot\mathbf u_i)^2+k(\mathbf n\cdot\mathbf u_j)^2 .
$$

The twelve directions satisfy $\sum\mathbf n\mathbf n^T=4\,\mathbf 1$. Summed over all springs, the energy is therefore at most $4k\sum_i|\mathbf u_i|^2$. Since energy is half of stiffness times displacement squared, these springs add a stiffness between $0$ and $8k$.

Let $M$ be the Ga mass and $m$ the N mass. At each wavevector, the sixth-lowest value of $\omega^2$ is the smallest maximum of

$$
\frac{\text{twice the potential energy}}{\sum_i M_i|\mathbf u_i|^2}
$$

that any six-dimensional space of displacements can give. The space in which only Ga moves is one such choice, so

$$
\omega_a^2\le\frac{K_0+8k}{M}.
$$

Likewise, the seventh value is the largest minimum that a six-dimensional space can give. Choosing the space in which only N moves yields

$$
\omega_o^2\ge\frac{K_0}{m}.
$$

Heavy Ga atoms hold the lower group down, and light N atoms hold the upper group up. Requiring the second bound to exceed the first, or four times the first, gives two sufficient conditions:

$$
\frac Mm>1+\frac{8k}{K_0}\ \text{(gap)},\qquad
\frac Mm>4\left(1+\frac{8k}{K_0}\right)\ \text{(closure)}.
$$

The factor 4 appears because doubling a frequency quadruples its square.

### The numbers for GaN

Take $M=69.723$ u, $m=14.007$ u and the rough spring constants $A=160$ N/m and $k=32$ N/m. Then $K_0=213.3$ N/m and $8k/K_0=1.20$. The mass ratio is 4.98. It exceeds 2.20, so a gap is guaranteed, but it falls short of 8.80, so these bounds do not guarantee closure.

The band edges themselves decide the matter. They follow from diagonalizing the $12\times12$ dynamical matrix, whose blocks are

$$
D_{ij}(\mathbf q)=\frac{1}{\sqrt{M_iM_j}}
\left[\delta_{ij}\sum_{b\in i}\Phi_b-\sum_{b:\,i\to j}\Phi_b\,e^{i\mathbf q\cdot\mathbf d_b}\right],
\qquad \Phi_b=\kappa_b\mathbf n_b\mathbf n_b^T .
$$

The first sum runs over all springs of atom $i$, the second over those from $i$ to atoms of type $j$, and $\mathbf d_b$ is the bond vector. On a $24\times24\times8$ wavevector mesh, the result is $E_a=41.23$ meV, $E_o=69.08$ meV and $E_t=94.10$ meV. Hence

$$
G=69.08-41.23=27.85\ \text{meV},
$$

or 6.7 THz. Since $2E_a\approx82.5$ meV exceeds $E_o$, energy conservation leaves part of the L + L → U channel open.

Whether two acoustic phonons can use that part depends on which modes are called acoustic, because acoustic and low-lying optical branches cross inside L. Taken as the lowest three at each wavevector, the acoustic branches end at 30.9 meV in this model. Two such phonons supply at most 61.8 meV, which is less than $E_o$, so they can form a low-lying optical phonon but not one above the gap. Followed instead from $\Gamma$ by its displacement pattern, the highest acoustic branch rises to 37.8 meV at the zone-boundary point M, and two such phonons supply 75.6 meV, more than $E_o$. The gap therefore does not forbid the process for high-energy zone-boundary acoustic phonons; what it forbids, under any labelling, is participation by a phonon below $G$. Even with energy-ordered labels the margin is only about 7 meV: lowering $A$ and raising $k$ by 20% together would remove this energy barrier, so the model does not settle the point for every plausible set of forces.

Momentum conservation must still be met. For fixed $\mathbf q_1$ and fixed branches, $E_1+E_2(\mathbf q_2)-E_3(\mathbf q_1+\mathbf q_2)$ varies continuously with $\mathbf q_2$, so a change of sign proves that an allowed process exists. With wavevectors on a $12\times12\times4$ mesh, the lowest participant found has 28.78 meV. Solving for the zero gives a process with $E_1=28.78$, $E_2=40.76$ and $E_3=69.55$ meV, equal to the sum within rounding. Reaching $G$ itself would require a partner at $E_a$ and a product at $E_o$ with matching momenta. A finer mesh finds participants closer to $G$ (28.5 meV on $36\times36\times12$), but never one below it.

Dropping the like-atom springs would give the wrong answer. At $k=0$ the bounds give $E_o/E_a\ge\sqrt{M/m}=2.23$, and diagonalization gives $E_a=28.25$ and $E_o=63.04$ meV. The channel would then be closed. Mass contrast makes the gap, but like-atom forces raise $E_a$ enough to reopen the channel.

### How much scattering is removed?

The merging rate is proportional to $n_1n_2(1+n_3)$ and the reverse rate to $(1+n_1)(1+n_2)n_3$, where $n$ is the phonon occupation. The net loss of phonon 1 responds to a change in $n_1$ as

$$
\frac{\partial}{\partial n_1}\left[n_1n_2(1+n_3)-(1+n_1)(1+n_2)n_3\right]
=n_2(1+n_3)-(1+n_2)n_3=n_2-n_3 .
$$

This suggests a thermal phase space for each phonon 1:

$$
P_1=\frac1{Nw}\sum_{\mathbf q_2,s_2,s_3}(n_2-n_3)\,
\Theta\!\left(\frac w2-|E_1+E_2-E_3|\right).
$$

Here $N=576$ is the number of mesh points, $s_2$ and $s_3$ label branches, $\Theta$ is the unit step and $w=2$ meV. $P_1$ contains no anharmonic matrix elements, so it measures opportunity, not a scattering rate. At 450 K, its averages over lower phonons, in 1/meV, are:

| Process | 1 meV < $E_1$ < $G-w/2$ | $E_1>G+w/2$ |
|---|---:|---:|
| L + L → L | 0.328 | 0.035 |
| L + L → U | 0 | 0.166 |

The third digit is not converged: a $36\times36\times12$ mesh raises 0.328 and 0.166 by about 0.006 each. Below the threshold, the gap removes one channel but leaves merging within L. Above it, merging within L is scarce because it requires $E_2\le E_a-E_1$, which is less than about 12 meV. There L + L → U supplies $0.166/(0.166+0.035)\approx83\%$ of the phase space of these two channels.

The process L + U → U also survives, but only for phonons with $E_1\le E_t-E_o=25.0$ meV, and momentum conservation excludes some of those near the limit. Its average below the threshold is just 0.007 per meV. One reason is that upper phonons are thinly populated: with $k_BT=38.8$ meV, $n_2-n_3$ cannot exceed $n(E_o)-n(E_t)\approx0.203-0.097\approx0.11$.

Changing the masses isolates their role. Hold the springs and the reduced mass $\mu=Mm/(M+m)$ fixed. With equal masses, the two groups overlap by about 2.6 meV (2.4 meV on the $24\times24\times8$ mesh), and L + L → U acquires an average phase space of 0.065 per meV in the same low-energy range where GaN has none. With $M/m=12$, $E_a=28.0$ meV and $E_o=69.1$ meV, so $E_o>2E_a$ and the channel is closed.

### What this means for heat

A phonon's contribution to thermal conductivity is proportional to $Cv^2\tau$, with $C$ its heat capacity, $v$ its velocity along the heat flow and $\tau$ its lifetime. For in-plane flow in this model at 450 K, phonons below $G$ carry about 50% of the heat if $\tau$ is constant, and about 90% if $\tau\propto E^{-2}$. The importance of the threshold thus depends on the lifetimes, which energy conservation alone does not supply.

The same budget limits cooling of the optical phonons. An upper phonon above $2E_a$ cannot split into two lower ones. Including momentum, by finding the largest lower-pair energy at each total wavevector, blocks this decay for about half of the upper modes in the spring model.

The longitudinal optical (LO) phonon, to which electrons in GaN couple strongly, also feels a polar field that the springs omit. When the sublattices separate by $u$, the polarization is $P=Z^*eu/V$ and the field is $-P/(\epsilon_0\epsilon_\infty)$. The resulting force $-Z^{*2}e^2u/(\epsilon_0\epsilon_\infty V)$ acts on the relative motion, of mass $\mu$, so

$$
\omega_{LO}^2=\frac{K_0}{\mu}+\frac{Z^{*2}e^2}{\epsilon_0\epsilon_\infty V\mu}.
$$

With rough values $Z^*=2.7$, $\epsilon_\infty=5.35$ and a volume per GaN pair $V=a^3/\sqrt2$ for $a=0.319$ nm, the zone-centre energy rises from 69.1 to 92.9 meV. This exceeds $2E_a$, so the phonon cannot decay into two lower phonons. Decay into one upper and one lower phonon is not excluded by this energy limit.

### Where the result bends

In real GaN the lower group reaches about 41 meV, the upper group starts no higher than the $A_1$(TO) mode at about 66 meV, and the LO phonon lies near 90 meV. The model is in that regime, but its threshold is no sharper than its springs: changing $k$ by 20% either way moves $G$ between 25.6 and 30.3 meV, and the same change in $A$ moves it between about 22 and 33 meV. Thermal expansion between 300 and 450 K matters less. With a rough Grüneisen parameter of 1 and linear expansion of $5\times10^{-6}$/K, a uniform softening lowers $G$ by about 0.06 meV.

Finite lifetimes blur the energy test. At $E_1=G/2$ the mismatch is at least $G/2$. For a Lorentzian with a rough combined full width of 1 meV, the weight there is at most 0.13% of its peak. Closer to $G$ the mismatch can be smaller, so the suppression is weaker.

Four-phonon scattering escapes the restriction more fundamentally. In L + L + L → U, two partners can supply up to $2E_a$, which already exceeds $E_o$. Energy conservation then sets no positive lower limit on the third phonon. The gap therefore gives GaN a threshold for one three-phonon channel, near 28 meV in this model and about 25 meV or slightly less from the real band edges above, not a general protection from scattering.

Numerical values quoted here were computed with a short program.
